# Andersen's function ω(D) and the boundary amplitude of u + ωu̇: test program

```python
"""
Result under test (Rydberg atomic units, h = -Laplacian + V, sphere radius S):
the combination Phi = u + omega*udot with logarithmic derivative D at S has
    omega(D) = -(u/udot) (D - D_u)/(D - D_udot)
    Phi(S)   = u (D_u - D_udot)/(D - D_udot) = 1/[S udot (D - D_udot)]
u: regular radial solution at energy E, unit norm in the sphere (weight r^2)
udot: its energy derivative; D_f = S f'(S)/f(S); p = integral of udot^2 r^2
Model potential: V = -2 Z/r.  Energies in Ry, lengths in bohr.
"""
from types import SimpleNamespace
import numpy as np
from numpy.polynomial import legendre
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants

Z, S = 1.0, 3.0
RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
x, wx = legendre.leggauss(60)
r = 0.5 * S * (x + 1)
weight = 0.5 * S * wx
r_all = np.append(r, S)          # quadrature nodes, then the boundary
TERMS, NBASIS = 80, 18


def integral(values):
    return float(np.sum(weight * values))


def solution(E, l):
    """Normalized u and udot from the power series of the radial equation."""
    a, b = np.zeros(TERMS), np.zeros(TERMS)   # coefficients, dE derivatives
    a[0] = 1.0
    for k in range(1, TERMS):
        a2, b2 = (a[k - 2], b[k - 2]) if k > 1 else (0.0, 0.0)
        a[k] = (-2 * Z * a[k - 1] - E * a2) / (k * (k + 2 * l + 1))
        b[k] = (-2 * Z * b[k - 1] - E * b2 - a2) / (k * (k + 2 * l + 1))
    n = np.arange(TERMS) + float(l)
    power = r_all[:, None] ** n
    slope = n * r_all[:, None] ** (n - 1)
    norm = np.sqrt(integral(r**2 * (power @ a)[:-1] ** 2))
    u, du = power @ a / norm, slope @ a / norm
    v, dv = power @ b / norm, slope @ b / norm
    overlap = integral(r**2 * u[:-1] * v[:-1])
    v, dv = v - overlap * u, dv - overlap * du
    return SimpleNamespace(E=E, l=l, u=u, du=du, v=v, dv=dv,
                           p=integral(r**2 * v[:-1] ** 2))


def log_der(f, df):
    return S * df[-1] / f[-1]


def andersen(s, D):
    """Quotient formulas for omega and the boundary amplitude."""
    Du, Dv = log_der(s.u, s.du), log_der(s.v, s.dv)
    omega = -(s.u[-1] / s.v[-1]) * (D - Du) / (D - Dv)
    return omega, 1 / (S * s.v[-1] * (D - Dv))


def quotient_free(s, D):
    """Same quantities, usable when u(S) or udot(S) vanishes."""
    den = S * s.dv[-1] - D * s.v[-1]
    return -(S * s.du[-1] - D * s.u[-1]) / den, -1 / (S * den)


def weak_form(D, l):
    """Hamiltonian and overlap with natural boundary condition D."""
    t = 2 * r_all / S - 1
    eye = np.eye(NBASIS)
    L = np.array([legendre.legval(t, c) for c in eye])
    dL = np.array([legendre.legval(t, legendre.legder(c)) for c in eye])
    f = r_all**l * L
    df = r_all**l * dL * 2 / S + l * r_all ** (l - 1.0) * L
    g, dg, edge = f[:, :-1], df[:, :-1], f[:, -1]
    H = (dg * weight * r**2) @ dg.T
    H += (g * weight * (l * (l + 1) - 2 * Z * r)) @ g.T
    H -= S * D * np.outer(edge, edge)
    return H, (g * weight * r**2) @ g.T, g, edge


def direct(s, D):
    """omega and Phi(S) from (h-E)Phi = omega*u, <u|Phi> = 1; no udot."""
    H, O, g, edge = weak_form(D, s.l)
    source = g @ (weight * r**2 * s.u[:-1])
    response = np.linalg.solve(H - s.E * O, source)
    omega = 1 / (source @ response)
    return omega, omega * (edge @ response)


def exact_state(D, l, index):
    H, O, _, edge = weak_form(D, l)
    energies, vectors = eigh(H, O)
    return energies[index], abs(edge @ vectors[:, index])


# Reference state: closed form exp(-r) checks the series solver
E0 = -1.0
s = solution(E0, 0)
norm_exp = 1 / np.sqrt(integral(r**2 * np.exp(-2 * r)))
assert np.allclose(s.u, norm_exp * np.exp(-r_all), atol=1e-11)
Du, Dv = log_der(s.u, s.du), log_der(s.v, s.dv)
wronskian = S**2 * (s.du[-1] * s.v[-1] - s.u[-1] * s.dv[-1])
assert abs(wronskian - 1) < 1e-10

# Energy derivatives against finite differences
step = 1e-4
up, down = solution(E0 + step, 0), solution(E0 - step, 0)
assert np.allclose((up.u - down.u) / (2 * step), s.v, atol=1e-6)
dD_dE = (log_der(up.u, up.du) - log_der(down.u, down.du)) / (2 * step)
assert np.isclose(dD_dE, -1 / (S * s.u[-1] ** 2), rtol=1e-4)

# Formulas against the direct boundary-value solution
for E, l in [(-1.0, 0), (-0.25, 1), (0.3, 2)]:
    case = solution(E, l)
    for D in (-10.0, -1.3, 0.4, 5.0):
        assert np.allclose(andersen(case, D), direct(case, D),
                           rtol=1e-6, atol=1e-9)

# Special cases u(S) = 0 and udot(S) = 0
E_node = brentq(lambda E: solution(E, 0).u[-1], -0.95, -0.6, xtol=1e-13)
scan = np.linspace(-0.8, 3.0, 40)
signs = np.sign([solution(E, 0).v[-1] for E in scan])
i = int(np.flatnonzero(signs[1:] != signs[:-1])[0])
E_flat = brentq(lambda E: solution(E, 0).v[-1], scan[i], scan[i + 1],
                xtol=1e-13)
for E in (E_node, E_flat):
    case = solution(E, 0)
    for D in (-10.0, -1.3, 0.4, 5.0):
        assert np.allclose(quotient_free(case, D), direct(case, D),
                           rtol=1e-6, atol=1e-9)

# Slope of omega(D), and omega and norm as integrals over Phi
for D in (-5.0, -1.0, 0.0, 5.0):
    omega, amp = andersen(s, D)
    h = 1e-3
    slope = (direct(s, D + h)[0] - direct(s, D - h)[0]) / (2 * h)
    assert np.isclose(slope, -S * amp**2, rtol=1e-4)
    phi, dphi = s.u + omega * s.v, s.du + omega * s.dv
    energy = integral(r**2 * dphi[:-1] ** 2
                      - (2 * Z * r + E0 * r**2) * phi[:-1] ** 2)
    energy -= S * D * phi[-1] ** 2
    assert np.isclose(energy, omega, rtol=1e-8, atol=1e-10)
    assert np.isclose(integral(r**2 * phi[:-1] ** 2), 1 + s.p * omega**2)

# Infinite D: node at the boundary
omega_inf = -s.u[-1] / s.v[-1]
far = direct(s, -1e6)
assert abs(far[0] - omega_inf) < 1e-5 and abs(far[1]) < 1e-5

# Orders of the energy errors, using exact D at energy E0 + eps
h = 1e-3
p_dot = (solution(E0 + h, 0).p - solution(E0 - h, 0).p) / (2 * h)


def errors(eps):
    exact = solution(E0 + eps, 0)
    omega = andersen(s, log_der(exact.u, exact.du))[0]
    return omega - eps, omega / (1 + s.p * omega**2) - eps


eps = 0.005
plus, minus = errors(eps), errors(-eps)
cubic = (plus[0] - minus[0]) / (2 * eps**3)
quartic = (plus[0] + minus[0]) / (2 * eps**4)
quartic_ray = (plus[1] + minus[1]) / (2 * eps**4)
cubic_ray = (plus[1] - minus[1]) / (2 * eps**3)
assert np.isclose(cubic, s.p, rtol=0.02)
assert np.isclose(quartic, p_dot / 4, rtol=0.02)
assert np.isclose(quartic_ray, p_dot / 4, rtol=0.02)
assert abs(cubic_ray) < 0.02 * s.p

print(f"Z = {Z:.0f}, l = 0, S = {S:.1f} bohr, E_nu = {E0:.1f} Ry")
print(f"u(S)     = {s.u[-1]:.6f} bohr^-3/2")
print(f"u'(S)    = {s.du[-1]:.6f} bohr^-5/2")
print(f"udot(S)  = {s.v[-1]:.6f} bohr^-3/2 Ry^-1")
print(f"udot'(S) = {s.dv[-1]:.6f} bohr^-5/2 Ry^-1")
print(f"D_u = {Du:.6f}, D_udot = {Dv:.6f} (dimensionless)")
print(f"S^2(u' udot - u udot') = {wronskian:.8f} (Rydberg units)")
print(f"dD_u/dE, finite difference = {dD_dE:.4f} Ry^-1")
print(f"-1/(S u^2), Rydberg units  = {-1/(S*s.u[-1]**2):.4f} Ry^-1")
print(f"p = {s.p:.6f} Ry^-2, dp/dE = {p_dot:.5f} Ry^-3")
print("omega(D) [Ry] and Phi(S) [bohr^-3/2]: formula | direct solution")
D_list = (-10.0, -5.0, -2.0, -1.0, 0.0, 5.0)
for D in D_list:
    f, d = andersen(s, D), direct(s, D)
    print(f"D={D:6.1f}: {f[0]:.6f} {f[1]:.6f} | {d[0]:.6f} {d[1]:.6f}")
print("Energies [Ry]: E_nu+omega, Rayleigh quotient, exact")
amplitude_rows = []
for D in D_list:
    omega, amp = andersen(s, D)
    index = 0 if D < Dv else 1
    e_exact, a_exact = exact_state(D, 0, index)
    rayleigh = E0 + omega / (1 + s.p * omega**2)
    if index == 0:
        assert rayleigh >= e_exact - 1e-9
    print(f"D={D:6.1f}: {E0+omega:.6f} {rayleigh:.6f} {e_exact:.6f}")
    amplitude_rows.append((D, abs(amp) / np.sqrt(1 + s.p * omega**2), a_exact))
print("|Amplitude| at S for unit norm [bohr^-3/2]: Phi, exact state")
for D, a_phi, a_exact in amplitude_rows:
    print(f"D={D:6.1f}: {a_phi:.6f} {a_exact:.6f}")
ray_inf = E0 + omega_inf / (1 + s.p * omega_inf**2)
print(f"Infinite D: omega = {omega_inf:.6f} Ry")
print(f"  Rayleigh = {ray_inf:.6f} Ry, exact = {E_node:.6f} Ry")
omega_zero = andersen(s, 0.0)[0]
print(f"omega(D=0) = {omega_zero:.6f} Ry = {omega_zero*RY_EV:.4f} eV")
print(f"One of the zeros of udot(S) is at E = {E_flat:.6f} Ry")
print("eps [Ry]: omega-eps [Ry], Rayleigh shift-eps [Ry]")
for e in (0.04, 0.02, 0.01):
    a, b = errors(e)
    print(f"{e:.2f}: {a:.4e} {b:.4e}")
print(f"Cubic coefficient of omega = {cubic:.5f} Ry^-2 (p above)")
print(f"Quartic coefficient, omega    = {quartic:.5f} Ry^-3")
print(f"Quartic coefficient, Rayleigh = {quartic_ray:.5f} Ry^-3")
print(f"(dp/dE)/4                     = {p_dot/4:.5f} Ry^-3")
print("all assertions hold")
```

Printed output:

```
Z = 1, l = 0, S = 3.0 bohr, E_nu = -1.0 Ry
u(S)     = 0.102811 bohr^-3/2
u'(S)    = -0.102811 bohr^-5/2
udot(S)  = -0.646268 bohr^-3/2 Ry^-1
udot'(S) = -0.434467 bohr^-5/2 Ry^-1
D_u = -3.000000, D_udot = 2.016813 (dimensionless)
S^2(u' udot - u udot') = 1.00000000 (Rydberg units)
dD_u/dE, finite difference = -31.5357 Ry^-1
-1/(S u^2), Rydberg units  = -31.5357 Ry^-1
p = 1.775283 Ry^-2, dp/dE = 3.22307 Ry^-3
omega(D) [Ry] and Phi(S) [bohr^-3/2]: formula | direct solution
D= -10.0: 0.092669 0.042922 | 0.092669 0.042922
D=  -5.0: 0.045344 0.073507 | 0.045344 0.073507
D=  -2.0: -0.039604 0.128406 | -0.039604 0.128406
D=  -1.0: -0.105465 0.170969 | -0.105465 0.170969
D=   0.0: -0.236636 0.255741 | -0.236636 0.255741
D=   5.0: 0.426613 -0.172896 | 0.426613 -0.172896
Energies [Ry]: E_nu+omega, Rayleigh quotient, exact
D= -10.0: -0.907331 -0.908723 -0.908760
D=  -5.0: -0.954656 -0.954821 -0.954824
D=  -2.0: -1.039604 -1.039494 -1.039497
D=  -1.0: -1.105465 -1.103422 -1.103547
D=   0.0: -1.236636 -1.215239 -1.218393
D=   5.0: -0.573387 -0.677565 -0.670385
|Amplitude| at S for unit norm [bohr^-3/2]: Phi, exact state
D= -10.0: 0.042598 0.041924
D=  -5.0: 0.073373 0.073097
D=  -2.0: 0.128227 0.127886
D=  -1.0: 0.169306 0.166421
D=   0.0: 0.243905 0.228147
D=   5.0: 0.150310 0.118602
Infinite D: omega = 0.159083 Ry
  Rayleigh = -0.847757 Ry, exact = -0.847935 Ry
omega(D=0) = -0.236636 Ry = -3.2196 eV
One of the zeros of udot(S) is at E = 0.117690 Ry
eps [Ry]: omega-eps [Ry], Rayleigh shift-eps [Ry]
0.04: 1.1606e-04 1.7748e-06
0.02: 1.4343e-05 1.2003e-07
0.01: 1.7837e-06 7.7810e-09
Cubic coefficient of omega = 1.77537 Ry^-2 (p above)
Quartic coefficient, omega    = 0.80584 Ry^-3
Quartic coefficient, Rayleigh = 0.80574 Ry^-3
(dp/dE)/4                     = 0.80577 Ry^-3
all assertions hold
```
